# Drude-Smith conductivity with full backscattering: zero dc value, finite-frequency peak

**Question**

I am working on the optical response of a granular oxide film with the Drude-Smith formula

$$\sigma(\omega)=\frac{\sigma_0}{1-i\omega\tau}\left[1+\frac{c}{1-i\omega\tau}\right],\qquad \sigma_0=\frac{ne^2\tau}{m}.$$

The exercise says: for $c=-1$, show that dc conduction vanishes and that the real part peaks at $\omega\tau=1$ with half the Drude dc value.

Setting $\omega=0$ does give zero, but I don't understand why. The carriers move forward before their first collision, so shouldn't some net current survive? I also can't see how the peak can be half of a dc value that is zero. And what would the result mean for a real film, say weakly connected ZnO grains?

**Answer**

The "Drude dc value" is $\sigma_0$, the dc conductivity that carriers with the same $n$, $m$ and $\tau$ would have without backscattering. It is a reference value, and the film itself does not have that dc conductivity. Your question about the forward motion is best answered in time, so I start there.

**Where the formula comes from**

Apply a very short field pulse $E(t)=A\,\delta(t)$. Each carrier gains a velocity of magnitude $eA/m$, and the current density jumps to $ne^2A/m$. Collisions then occur at random at the rate $1/\tau$. With $s=t/\tau$, the probabilities of zero and of one collision obey

$$\frac{dp_0}{ds}=-p_0,\qquad \frac{dp_1}{ds}=p_0-p_1,$$

with $p_0(0)=1$ and $p_1(0)=0$. The solutions are $p_0=e^{-s}$ and $p_1=s\,e^{-s}$.

The model assumes that a carrier keeps, on average, a fraction $c$ of its initial velocity after the first collision and none after the second. Hence

$$\frac{j(t)}{j(0)}=p_0+c\,p_1=e^{-s}(1+cs).$$

For fields varying as $e^{-i\omega t}$, the linear response is the transform of this current per unit pulse strength. Write $x=\omega\tau$ and $a=1-ix$. Since $dt=\tau\,ds$,

$$\frac{\sigma}{\sigma_0}=\int_0^\infty e^{-s}(1+cs)\,e^{ixs}\,ds=\int_0^\infty e^{-as}\,ds+c\int_0^\infty s\,e^{-as}\,ds .$$

The real part of $a$ is 1, so both integrals converge. The first is $1/a$. The second is $-d(1/a)/da=1/a^2$. Their sum is your formula.

**Why the dc value vanishes**

At $\omega=0$ the conductivity is proportional to the time integral of the pulse current, that is, to the final displacement of the carriers. For $c=-1$ the mean velocity is $v_0e^{-s}(1-s)$. Because $\frac{d}{ds}(s\,e^{-s})=e^{-s}(1-s)$, the mean displacement is

$$\Delta(t)=v_0\tau\int_0^{t/\tau}e^{-s}(1-s)\,ds=v_0\,t\,e^{-t/\tau}.$$

The carriers do move forward, as you say. The displacement is largest at $t=\tau$, where it equals $v_0\tau/e$ (here $e$ is the base of natural logarithms). After that the mean velocity is negative, and the displacement returns to zero. The reversed motion cancels the forward motion, so a steady field drives no steady current.

If the memory lasts longer than one collision, $c=-1$ no longer guarantees this cancellation. If a fraction $c_2$ of the velocity survived two collisions and none survived three, the current would gain the term $c_2p_2=c_2\,s^2e^{-s}/2$. The integral of $s^2e^{-s}/2$ is 1, so the dc value would become $(1+c+c_2)\sigma_0$.

**The peak**

For $c=-1$, put the two terms over a common denominator:

$$\frac{\sigma}{\sigma_0}=\frac1a-\frac1{a^2}=\frac{a-1}{a^2}=\frac{-ix}{(1-ix)^2}.$$

Multiply numerator and denominator by $(1+ix)^2=1-x^2+2ix$. The denominator becomes $(1+x^2)^2$, and the numerator becomes

$$-ix(1-x^2+2ix)=2x^2-ix(1-x^2).$$

Therefore

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac{2x^2}{(1+x^2)^2},\qquad \frac{\mathrm{Im}\,\sigma}{\sigma_0}=\frac{x(x^2-1)}{(1+x^2)^2}.$$

No differentiation is needed to find the maximum. Write

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac12\,y^2,\qquad y=\frac{2x}{1+x^2}.$$

For $x>0$, the inequality $(1-x)^2\ge0$ gives $2x\le1+x^2$, so $0<y\le1$, with $y=1$ only at $x=1$. Hence

$$\mathrm{Re}\,\sigma\le\frac{\sigma_0}{2},\qquad\text{with equality at }\omega\tau=1 .$$

This is the global maximum over positive frequencies. The imaginary part is zero there, so current and field are in phase.

The half-height points satisfy $y=1/\sqrt2$, or $x^2-2\sqrt2\,x+1=0$. Thus $x=\sqrt2\pm1$, and the full width is $2/\tau$ in angular frequency.

**Low and high frequencies**

For $x\ll1$, $\sigma\approx-i\omega\tau\sigma_0$. Since $j=-i\omega P$, this describes a polarization $P=\sigma_0\tau E$. The carriers behave like bound charge and add $\sigma_0\tau/\varepsilon_0$ to the static relative permittivity.

For $x\gg1$, $(1-ix)^2\approx-x^2$ and $\sigma\approx i\sigma_0/x$. This is the inertial response of free carriers: the field reverses before most of them collide.

The absorption is moved in frequency, with its total unchanged. For any $c$,

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac1{1+x^2}+c\,\frac{1-x^2}{(1+x^2)^2}.$$

The second term is $c$ times the derivative of $x/(1+x^2)$, which vanishes at $x=0$ and at infinity. The area over $x$ is therefore $\pi/2$, the Drude value. The second term also vanishes at $x=1$, so curves with different $c$ but the same $n$, $m$ and $\tau$ all pass through $\sigma_0/2$ there.

**If backscattering is incomplete**

With $u=x^2$,

$$\frac{\mathrm{Re}\,\sigma}{\sigma_0}=\frac{(1+c)+(1-c)u}{(1+u)^2}.$$

The sign of its derivative is that of

$$(1-c)(1+u)-2[(1+c)+(1-c)u]=-(1+3c)-(1-c)u .$$

For $-1\le c<-1/3$ this changes from positive to negative at

$$u=\frac{1+3c}{c-1}.$$

There $1+u=-4c/(1-c)$. The vanishing derivative also makes the numerator of $\mathrm{Re}\,\sigma/\sigma_0$ equal to $(1-c)(1+u)/2$, so the peak height is

$$\frac{1-c}{2(1+u)}=\frac{(1-c)^2}{-8c}.$$

For $c=-0.95$ the peak is at $\omega\tau=0.974$ with height $0.5003\,\sigma_0$, while the dc value is already $0.05\,\sigma_0$. The peak height is thus a poor measure of how well the grains are isolated. The dc value is a much better one.

**Numbers for a ZnO grain film**

Take rough typical parameters: $m=0.25\,m_e$, $\tau=30$ fs, $n=10^{17}\ \mathrm{cm^{-3}}$ and $T=300$ K. The Drude mobility inside a grain is

$$\mu=\frac{e\tau}{m}=\frac{(1.602\times10^{-19}\,\mathrm C)(3.0\times10^{-14}\,\mathrm s)}{0.25\,(9.109\times10^{-31}\,\mathrm{kg})}=0.0211\ \mathrm{m^2/Vs}=211\ \mathrm{cm^2/Vs}.$$

Then

$$\sigma_0=ne\mu=(10^{17})(1.602\times10^{-19})(211)\ \mathrm{S/cm}=3.38\ \mathrm{S/cm}.$$

The peak height is $1.69$ S/cm. The peak frequency is $1/(2\pi\tau)=5.3$ THz, a photon energy of 22 meV, and the half-height points are at 2.2 and 12.8 THz. The static permittivity contribution is $\sigma_0\tau/\varepsilon_0=1.15$.

**What a real film changes**

*Quantum confinement.* In a weak force $F$, a classical thermal electron in a box of width $L$ shifts on average by $\langle x^2\rangle F/k_BT=L^2F/(12k_BT)$, with position $x$ measured from the centre. The model's static polarization per electron corresponds to a shift $\tau^2F/m$. Equating the two gives

$$L=\tau\sqrt{\frac{12k_BT}{m}}=14\ \mathrm{nm}.$$

The lowest level gap in such a box, $3\pi^2\hbar^2/(2mL^2)$, is 23 meV, close to $k_BT=26$ meV, so classical motion is doubtful. I solved the Schrödinger equation for a hard-walled box on a grid, with and without a weak uniform force, and took the polarizability from the change in thermal free energy. It is 0.50 of the classical value. A quantum box must therefore be wider than 14 nm to give the same polarizability, and the classical relation underestimates the grain size here. This factor concerns the static limit and does not tell you how far the peak moves.

*Lattice absorption.* Represent the ZnO lattice by one phonon with rough parameters:

$$\varepsilon_L=3.7+\frac{4.3f_0^2}{f_0^2-f^2-i\gamma f},\qquad f_0=12\ \mathrm{THz},\quad\gamma=0.5\ \mathrm{THz}.$$

At 5.3 THz, $\varepsilon_0\omega\,\mathrm{Im}\,\varepsilon_L=0.36$ S/cm, or 21% of the carrier peak. The phonon frequency also lies inside the carrier band, and the lattice term grows quickly towards it: 1.7 S/cm at $x=1.5$, where the carriers give 1.4 S/cm, and 19 S/cm at $x=2$. With this constant-damping phonon, the sum of the carrier and lattice terms has no maximum between $x=0.3$ and $1.8$, so at this density the carrier peak shows only after the lattice part is subtracted. Subtracting the response of the same film without carriers is sure to remove this background at every frequency only if the carriers change neither the lattice response nor the field inside the grains.

*Local fields.* The formula relates current to the field inside a grain. For a sphere in vacuum, that field is $3/(\varepsilon+2)$ times the applied field, where $\varepsilon=\varepsilon_b+i\sigma/(\varepsilon_0\omega)=\varepsilon_b+(\sigma_0\tau/\varepsilon_0)/(1-ix)^2$. Take $\varepsilon_b=9.0$, the real part of $\varepsilon_L$ at the peak, as constant, and define $b=(\sigma_0\tau/\varepsilon_0)/(\varepsilon_b+2)=0.104$. The absorbed power at fixed applied field is then proportional to

$$\frac{2x^2}{|(1-ix)^2+b|^2}=\frac{2}{[(1+b)/x-x]^2+4}.$$

With $\varepsilon_b$ held constant, it peaks at $x=\sqrt{1+b}=1.05$, an upward frequency shift of about 5%. The lattice dispersion acts the other way. Near $x=1$, $\varepsilon_b$ rises with frequency, so the factor $1/(\varepsilon_b+2)^2$, dropped above as a constant, falls. The formula for $\varepsilon_L$ gives $\varepsilon_b=8.81$ at $x=0.9$ and $9.04$ at $x=1$. With the factor restored and $b$ recalculated at each frequency, the carrier absorption is about 2% larger at $x=0.9$ than at $x=1$. For these parameters the maximum near $x=1$ therefore moves down, not up. The isolated sphere is the dilute limit. For 14 nm grains with the field across 1 nm vacuum gaps, the 2 in $\varepsilon+2$ is replaced by $L/d=14$. The upward shift at constant $\varepsilon_b$ is then 2.4%, and with dispersion the maximum lies at $x=0.94$, against $0.90$ for the sphere. These are mean-field estimates. A cubic grain of width 14 nm holds 0.28 electrons on average, and mean field wrongly lets a lone electron act on itself, so treat the shifts as rough.

*Leakage between grains.* For a 1 nm gap and a 1 eV barrier, take the escape factor $e^{-2\kappa d}$ with $\kappa=\sqrt{2m_e\phi}/\hbar$, where $d$ is the gap and $\phi$ the barrier. The attempt rate at one wall is $\sqrt{2k_BT/\pi m}/(2L)$. With hop rate $\Gamma$ equal to their product, the mobility $e(L+d)^2\Gamma/k_BT$ is about $0.01\ \mathrm{cm^2/Vs}$, or $6\times10^{-5}$ of the in-grain value. This figure depends exponentially on the assumed barrier. With the ZnO mass $0.25\,m_e$ in $\kappa$, the same formula gives $2\ \mathrm{cm^2/Vs}$, about $10^{-2}$ of the in-grain value. With the free-electron mass and a 4.3 eV barrier it gives $2\times10^{-7}\ \mathrm{cm^2/Vs}$. Necks wide enough to conduct well between grains would break the isolation assumption, and $c=-1$ would then be the wrong input.

So within the model the two statements you were asked to show are exact. For this film, 5.3 THz and 1.7 S/cm are the model's values for the response to the field inside the grains. The model does not follow the carriers' reflections at the grain walls, so neither number is a prediction for a real grain. The effect of quantum confinement on them has not been computed here.
